# The Büttiker–Landauer interaction time from a weakly modulated thick barrier: verification in Python

```python
"""Result under test: a thick barrier (height V0, width L), weakly modulated by
V1*cos(omega*t), transmits sidebands at E +- omega whose amplitudes obey
|B+-/B0|^2 = (V1/(2 omega))^2 (exp(+-omega*tau)-1)^2,  tau = m L/(hbar kappa).
E: incident energy below V0; k=sqrt(2E); kappa=sqrt(2(V0-E)).
B0, B+-: transmitted wave amplitudes at x=L for unit incident amplitude.
Atomic units are used inside; printed values carry their own units.
"""
import cmath
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

HARTREE = const.value('Hartree energy in eV')
BOHR = const.value('atomic unit of length') * 1e10
FS = const.value('atomic unit of time') * 1e15
KB = const.value('Boltzmann constant in eV/K')


def static_wave(energy, height, length, x):
    """Static scattering state inside the barrier, incident from the left."""
    k = np.sqrt(2 * energy)
    kappa = np.sqrt(2 * (height - energy))
    ch, sh = np.cosh(kappa * length), np.sinh(kappa * length)
    value0 = ch - 1j * k / kappa * sh
    slope0 = -kappa * sh + 1j * k * ch
    scale = 2j * k / (1j * k * value0 + slope0)
    y = length - x
    return scale * (np.cosh(kappa * y) - 1j * k / kappa * np.sinh(kappa * y))


NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def overlap_sideband(energy, height, length, shift, v1,
                     profile=lambda u: 1.0, upper=1.0):
    """First-order sideband at energy+shift; modulation on 0<x<upper*length."""
    end = upper * length
    x = 0.5 * end * (NODES + 1)
    new_energy = energy + shift
    product = (static_wave(new_energy, height, length, length - x)
               * static_wave(energy, height, length, x) * profile(x / length))
    integral = 0.5 * end * np.sum(WEIGHTS * product)
    return v1 / (2j * np.sqrt(2 * new_energy)) * integral


def floquet(energy, height, length, omega, v1, nmax=2):
    """Coupled-channel solution of the modulated barrier, all orders in v1."""
    kl = float(np.sqrt(2 * (height - energy)) * length)
    mp.mp.dps = 40 + int(0.9 * kl)
    size = 2 * nmax + 1
    matrix = mp.matrix(size, size)
    wave_numbers = []
    for i in range(size):
        channel = mp.mpf(energy) + (i - nmax) * mp.mpf(omega)
        wave_numbers.append(mp.sqrt(2 * channel))
        matrix[i, i] = 2 * (mp.mpf(height) - channel)
        if i + 1 < size:
            matrix[i, i + 1] = matrix[i + 1, i] = mp.mpf(v1)
    values, vectors = mp.eigsy(matrix)
    q = [mp.sqrt(values[j]) for j in range(size)]
    decay = [mp.exp(-q[j] * mp.mpf(length)) for j in range(size)]
    system = mp.matrix(2 * size, 2 * size)
    source = mp.matrix(2 * size, 1)
    for i in range(size):
        ik = mp.mpc(0, wave_numbers[i])
        for j in range(size):
            u = vectors[i, j]
            system[i, j] = u * (ik - q[j])
            system[i, size + j] = u * (ik + q[j]) * decay[j]
            system[size + i, j] = -u * (ik + q[j]) * decay[j]
            system[size + i, size + j] = u * (q[j] - ik)
    source[nmax] = mp.mpc(0, 2 * wave_numbers[nmax])
    sol = mp.lu_solve(system, source)
    out, back = [], []
    for i in range(size):
        right = left = mp.mpc(0)
        for j in range(size):
            u = vectors[i, j]
            right += u * (decay[j] * sol[j] + sol[size + j])
            left += u * (sol[j] + decay[j] * sol[size + j])
        out.append(complex(right))
        back.append(complex(left - (1 if i == nmax else 0)))
    return np.array(out), np.array(back), np.array([float(w) for w in wave_numbers])


def sidebands(energy, height, length, omega, v1, nmax=2):
    out, _, _ = floquet(energy, height, length, omega, v1, nmax)
    ratio = np.abs(out / out[nmax]) ** 2
    return ratio[nmax + 1], ratio[nmax - 1]


def law(omega, tau, v1):
    return ((v1 / (2 * omega) * np.expm1(omega * tau)) ** 2,
            (v1 / (2 * omega) * np.expm1(-omega * tau)) ** 2)


def sliced_amplitude(potential, energy, length, exit_bottom=0.0):
    """Transmitted amplitude at x=length through piecewise constant slices."""
    step = length / len(potential)
    k_in = np.sqrt(2 * energy)
    value, slope = 1 + 0j, 1j * np.sqrt(2 * (energy - exit_bottom))
    for v in potential[::-1]:
        q = cmath.sqrt(2 * (v - energy))
        c, s = cmath.cosh(q * step), cmath.sinh(q * step)
        value, slope = c * value - s / q * slope, -q * s * value + c * slope
    return 2 / (value + slope / (1j * k_in))


def slow_time(potential, energy, length, exit_bottom=0.0):
    h = 1e-4
    plus = sliced_amplitude(potential + h, energy, length, exit_bottom)
    minus = sliced_amplitude(potential - h, energy, length, exit_bottom)
    return abs(cmath.log(plus / minus)) / (2 * h)


def image_energy(x, length):
    """Half the interaction energy with all images in two metal planes."""
    n = np.arange(1, 2001)[:, None] * length
    series = np.sum(n / (n ** 2 - x ** 2) - 1 / n, axis=0)
    return -(1 / (4 * x) + 0.5 * series)


# Example inputs, in eV, angstrom and kelvin
work_ev, energy_ev, gap_ang = 4.5, 5.5, 10.0
v1_ev, strong_ev, bias_ev, temperature = 0.05, 0.4, 0.1, 300.0
phi, energy, length = work_ev / HARTREE, energy_ev / HARTREE, gap_ang / BOHR
height, v1 = phi + energy, v1_ev / HARTREE
k, kappa = np.sqrt(2 * energy), np.sqrt(2 * phi)
tau = length / kappa

# Full coupled channels against the first-order overlap integral
omega = 0.8 / HARTREE
tiny = 1e-5 / tau
out, back, waves = floquet(energy, height, length, omega, tiny)
for sign in (1, -1):
    first = overlap_sideband(energy, height, length, sign * omega, tiny)
    assert abs(out[2 + sign] / first - 1) < 1e-7
out, back, waves = floquet(energy, height, length, omega, v1, 3)
flux = np.sum(waves * (np.abs(out) ** 2 + np.abs(back) ** 2)) / waves[3]
assert abs(flux - 1) < 1e-10

# Limiting law: error must fall as the inverse thickness at fixed omega*tau
errors = []
for thickness in (100.0, 200.0):
    long = thickness / kappa
    t_long = long / kappa
    weak = 1e-6 / t_long
    full = np.array(sidebands(energy, height, long, 1 / t_long, weak))
    errors.append(np.abs(full / np.array(law(1 / t_long, t_long, weak)) - 1))
assert np.all(errors[1] < 0.01)
assert np.all((errors[0] / errors[1] > 1.7) & (errors[0] / errors[1] < 2.3))

# Same time for different incident energies at fixed distance below the top
long = 200.0 / kappa
t_long = long / kappa
for e_ev in (1.5, 5.5, 12.0):
    e = e_ev / HARTREE
    up, down = sidebands(e, e + phi, long, 1 / t_long, 1e-6 / t_long)
    assert abs(0.5 * np.log(up / down) - 1) < 0.003

# Place of conversion, and a modulation vanishing at both electrodes
for sign in (1, -1):
    part = overlap_sideband(energy, height, long, sign / t_long, 1.0, upper=0.5)
    whole = overlap_sideband(energy, height, long, sign / t_long, 1.0)
    assert abs(abs(part / whole) - 1 / (1 + np.exp(-sign / 2))) < 0.01


def sine(u):
    return np.sin(np.pi * u)


up = overlap_sideband(energy, height, long, 1 / t_long, 1.0, sine)
down = overlap_sideband(energy, height, long, -1 / t_long, 1.0, sine)
assert abs(np.log(abs(up / down)) - 1) < 0.003

# Static transmission, slow modulation and phase time
b0 = static_wave(energy, height, length, length)
thick_t = 16 * energy * phi / height ** 2 * np.exp(-2 * kappa * length)
assert abs(abs(b0) ** 2 / thick_t - 1) < 1e-6
h = 1e-4
slow = abs(np.log(static_wave(energy, height + h, length, length)
                  / static_wave(energy, height - h, length, length))) / (2 * h)
up, down = sidebands(energy, height, length, 1e-3 / tau, tiny)
assert abs(np.sqrt(up) / (tiny * slow / 2) - 1) < 2e-3
assert abs(np.sqrt(down) / (tiny * slow / 2) - 1) < 2e-3
phase_times = []
for width in (length, 2 * length):
    ratio = (static_wave(energy + h, height, width, width)
             / static_wave(energy - h, height, width, width))
    phase_times.append(np.angle(ratio) / (2 * h))
    assert abs(phase_times[-1] / (2 / (k * kappa)) - 1) < 1e-4

# Neglected effects: image force and bias
flat = np.full(800, height)
assert abs(slow_time(flat, energy, length) / slow - 1) < 1e-5
middle = image_energy(np.array([length / 2]), length)[0]
assert abs(middle / (-np.log(2) / length) - 1) < 1e-5
image_times = []
for count in (800, 1600):
    x = (np.arange(count) + 0.5) * length / count
    rounded = np.maximum(height + image_energy(x, length), 0.0)
    image_times.append(slow_time(rounded, energy, length))
assert abs(image_times[0] / image_times[1] - 1) < 2e-3
x = (np.arange(800) + 0.5) * length / 800
bias = bias_ev / HARTREE
bias_time = slow_time(height - bias * x / length, energy, length, -bias)


# Transverse energy at fixed total energy, weighted by transmission
def weight(transverse):
    wave = static_wave(energy - transverse, height, length, length)
    return abs(wave) ** 2 / abs(b0) ** 2


top = energy * (1 - 1e-9)
mean_transverse = (quad(lambda e: e * weight(e), 0, top)[0]
                   / quad(weight, 0, top)[0])
assert abs(mean_transverse * 2 * tau - 1) < 0.2
transverse_time = length / np.sqrt(2 * (phi + mean_transverse))
thermal_time = length / np.sqrt(2 * (phi - KB * temperature / HARTREE))

# Frequency scan of the example
rows = []
for quantum in (0.1, 0.2, 0.4, 0.8):
    w = quantum / HARTREE
    up, down = sidebands(energy, height, length, w, v1, 3)
    law_up, law_down = law(w, tau, v1)
    estimate = np.log(up / down) / (2 * w)
    assert abs(estimate / tau - 1) < 0.05
    assert abs(up / law_up - 1) < 0.1 and abs(down / law_down - 1) < 0.1
    rows.append((quantum, w * tau, up, law_up, down, law_down, estimate * FS))

# Strength of modulation: departure from first order
departures = []
for strength in (v1, strong_ev / HARTREE):
    up, _ = sidebands(energy, height, length, omega, strength, 3)
    small, _ = sidebands(energy, height, length, omega, tiny, 3)
    departures.append(up / (small * (strength / tiny) ** 2) - 1)
assert abs(departures[1]) > 10 * abs(departures[0])

shares = []
for sign in (1, -1):
    part = overlap_sideband(energy, height, length, sign * omega, v1, upper=0.5)
    whole = overlap_sideband(energy, height, length, sign * omega, v1)
    shares.append(abs(part / whole))
sine_up = overlap_sideband(energy, height, length, omega, v1, sine)
sine_down = overlap_sideband(energy, height, length, -omega, v1, sine)
sine_time = np.log(abs(sine_up / sine_down)) / omega

print(f"Hartree energy: {HARTREE:.4f} eV")
print(f"Bohr length: {BOHR:.5f} angstrom")
print(f"Atomic unit of time: {FS:.6f} fs")
print(f"Work function V0-E (rough, W): {work_ev:.1f} eV")
print(f"Incident energy E: {energy_ev:.1f} eV")
print(f"Barrier height V0: {height * HARTREE:.1f} eV")
print(f"Gap L: {gap_ang:.1f} angstrom")
print(f"Modulation amplitude V1: {v1_ev:.2f} eV")
print(f"kappa: {kappa / BOHR:.4f} 1/angstrom")
print(f"kappa*L: {kappa * length:.3f}")
print(f"Static transmission |B0|^2: {abs(b0) ** 2:.3e}")
print(f"Crossover quantum hbar/tau: {HARTREE / tau:.4f} eV")
print(f"Interaction time tau: {tau * FS:.4f} fs")
print(f"Slow-modulation time, finite L: {slow * FS:.4f} fs")
print(f"Phase time at L: {phase_times[0] * FS:.4f} fs")
print(f"Phase time at 2L: {phase_times[1] * FS:.4f} fs")
print(f"tau at 2L: {2 * tau * FS:.4f} fs")
for quantum, a, up, law_up, down, law_down, estimate in rows:
    print(f"Quantum {quantum:.1f} eV: omega*tau = {a:.4f}")
    print(f"  upper |B+/B0|^2: full {up:.4e}, law {law_up:.4e}")
    print(f"  lower |B-/B0|^2: full {down:.4e}, law {law_down:.4e}")
    print(f"  time from sideband ratio: {estimate:.4f} fs")
print(f"Flux factor k+/k at 0.8 eV: {waves[4] / waves[3]:.4f}")
print(f"Flux factor k-/k at 0.8 eV: {waves[2] / waves[3]:.4f}")
print(f"Entrance-half share, upper, 0.8 eV: {shares[0]:.4f}")
print(f"Entrance-half share, lower, 0.8 eV: {shares[1]:.4f}")
print(f"Law error at kappa*L=100: {errors[0][0]:.5f} up, {errors[0][1]:.5f} down")
print(f"Law error at kappa*L=200: {errors[1][0]:.5f} up, {errors[1][1]:.5f} down")
print(f"Image energy at mid-gap: {middle * HARTREE:.4f} eV")
print(f"Slow time with image force: {image_times[1] * FS:.4f} fs")
print(f"Slow time with {bias_ev:.1f} V bias: {bias_time * FS:.4f} fs")
print(f"Mean transverse energy: {mean_transverse * HARTREE:.4f} eV")
print(f"Estimate hbar/(2 tau): {HARTREE / (2 * tau):.4f} eV")
print(f"tau at mean transverse energy: {transverse_time * FS:.4f} fs")
print(f"Thermal energy at {temperature:.0f} K: {KB * temperature:.4f} eV")
print(f"tau for E raised by thermal energy: {thermal_time * FS:.4f} fs")
print(f"Ratio time, sine profile, 0.8 eV: {sine_time * FS:.4f} fs")
print(f"Upper sideband beyond 1st order, V1={v1_ev} eV: {100 * departures[0]:.3f} %")
print(f"Upper sideband beyond 1st order, V1={strong_ev} eV: {100 * departures[1]:.2f} %")
print("success")
```

Running it gives:

```
Hartree energy: 27.2114 eV
Bohr length: 0.52918 angstrom
Atomic unit of time: 0.024189 fs
Work function V0-E (rough, W): 4.5 eV
Incident energy E: 5.5 eV
Barrier height V0: 10.0 eV
Gap L: 10.0 angstrom
Modulation amplitude V1: 0.05 eV
kappa: 1.0868 1/angstrom
kappa*L: 10.868
Static transmission |B0|^2: 1.439e-09
Crossover quantum hbar/tau: 0.8281 eV
Interaction time tau: 0.7948 fs
Slow-modulation time, finite L: 0.7909 fs
Phase time at L: 0.1323 fs
Phase time at 2L: 0.1323 fs
tau at 2L: 1.5896 fs
Quantum 0.1 eV: omega*tau = 0.1208
  upper |B+/B0|^2: full 1.0172e-03, law 1.0296e-03
  lower |B-/B0|^2: full 8.0190e-04, law 8.0867e-04
  time from sideband ratio: 0.7827 fs
Quantum 0.2 eV: omega*tau = 0.2415
  upper |B+/B0|^2: full 1.1518e-03, law 1.1660e-03
  lower |B-/B0|^2: full 7.1569e-04, law 7.1930e-04
  time from sideband ratio: 0.7831 fs
Quantum 0.4 eV: omega*tau = 0.4830
  upper |B+/B0|^2: full 1.4937e-03, law 1.5062e-03
  lower |B-/B0|^2: full 5.7571e-04, law 5.7324e-04
  time from sideband ratio: 0.7844 fs
Quantum 0.8 eV: omega*tau = 0.9660
  upper |B+/B0|^2: full 2.6363e-03, law 2.5867e-03
  lower |B-/B0|^2: full 3.8646e-04, law 3.7468e-04
  time from sideband ratio: 0.7899 fs
Flux factor k+/k at 0.8 eV: 1.0703
Flux factor k-/k at 0.8 eV: 0.9244
Entrance-half share, upper, 0.8 eV: 0.6194
Entrance-half share, lower, 0.8 eV: 0.3890
Law error at kappa*L=100: 0.00354 up, 0.00221 down
Law error at kappa*L=200: 0.00180 up, 0.00106 down
Image energy at mid-gap: -0.9981 eV
Slow time with image force: 0.9076 fs
Slow time with 0.1 V bias: 0.7945 fs
Mean transverse energy: 0.4442 eV
Estimate hbar/(2 tau): 0.4141 eV
tau at mean transverse energy: 0.7583 fs
Thermal energy at 300 K: 0.0259 eV
tau for E raised by thermal energy: 0.7971 fs
Ratio time, sine profile, 0.8 eV: 0.7978 fs
Upper sideband beyond 1st order, V1=0.05 eV: -0.069 %
Upper sideband beyond 1st order, V1=0.4 eV: -4.21 %
success
```
